# Why hot retention bakes can overestimate the room-temperature life of trapped charge: a program that tests the result

```python
"""Retention of trapped charge with two parallel loss channels.

Result under test: for a total loss rate r = w + nu*exp(-beta*E), ln r is convex
in beta = 1/(kB*T), so an Arrhenius line fitted to hot bakes overestimates the
lifetime at lower temperature.
  w    tunnelling rate (1/s), independent of temperature
  nu   thermal attempt frequency (1/s);  E  trap depth (eV)
  p    fraction of electrons that leave by tunnelling, w/r
Lifetime = time to 20 % charge loss. Units: eV, nm, s, K.
The tunnelling rate is that of a delta-well trap at the nitride/oxide interface,
with an outgoing wave in silicon and one effective mass throughout.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

KB = const.k / const.e                       # eV/K
HBAR = const.hbar / const.e                  # eV s
YEAR = const.Julian_year                     # s
MASS = 0.5                                   # electron masses
DEPTH, OXIDE_BARRIER, KINETIC = 1.5, 2.5, 0.5   # eV
THICKNESS = 5.0                              # nm
NU = 1.0e13                                  # 1/s
KEPT = 0.8
LOG_LOSS = np.log(1 / KEPT)
T_USE = 300.0
# hbar^2/(2 m) in eV nm^2, m = effective mass
C = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18

kappa_n = np.sqrt(DEPTH / C)
kappa_o = np.sqrt(OXIDE_BARRIER / C)
k_si = np.sqrt(KINETIC / C)


def tunnel_rate(d):
    hbar_over_m = 2 * C / HBAR               # nm^2/s
    shape = kappa_n * kappa_o**3 * k_si
    shape /= (kappa_n + kappa_o) * (kappa_o**2 + k_si**2)
    return 8 * hbar_over_m * shape * np.exp(-2 * kappa_o * d)


def beta_of(T):
    return 1 / (KB * np.asarray(T, dtype=float))


def thermal_rate(T):
    return NU * np.exp(-DEPTH * beta_of(T))


w = tunnel_rate(THICKNESS)


def total_rate(T):
    return w + thermal_rate(T)


def lifetime(T):
    return LOG_LOSS / total_rate(T)


def arrhenius_fit(T, times):
    """Slope (eV) and intercept of ln(time) against beta."""
    return np.polyfit(beta_of(T), np.log(times), 1)


def extrapolate(fit, T):
    return np.exp(np.polyval(fit, beta_of(T)))


# --- tunnelling formula against the complex resonance energy ---
mp.mp.dps = 100


def matching(energy):
    """Delta-well matching condition; energy from the nitride band edge."""
    c = mp.mpf(float(C))
    offset = mp.mpf(OXIDE_BARRIER - DEPTH)
    floor = mp.mpf(-(DEPTH + KINETIC))
    kn = mp.sqrt(-energy / c)
    ko = mp.sqrt((offset - energy) / c)
    ks = mp.sqrt((energy - floor) / c)
    rho = (ko + 1j * ks) / (ko - 1j * ks) * mp.exp(-2 * ko * THICKNESS)
    strength = mp.sqrt(DEPTH / c) + mp.sqrt(OXIDE_BARRIER / c)
    return kn + ko * (1 - rho) / (1 + rho) - strength


start = mp.mpc(-DEPTH, 0)
root = mp.findroot(matching, (start + mp.mpc("1e-8", "-1e-8"),
                              start + mp.mpc("2e-8", "-3e-8")),
                   solver="secant", maxsteps=60)
w_resonance = float(-2 * mp.im(root)) / HBAR
assert abs(w_resonance / w - 1) < 1e-7

# --- competing exits: random exit times, the earlier one counts ---
rng = np.random.default_rng(7)
T_MC = 350.0
n_mc = 400000
exit_tunnel = rng.exponential(1 / w, n_mc)
exit_thermal = rng.exponential(1 / float(thermal_rate(T_MC)), n_mc)
first_exit = np.minimum(exit_tunnel, exit_thermal)
kept_mc = np.mean(first_exit > lifetime(T_MC))
share_mc = np.mean(exit_tunnel < exit_thermal)
share_350 = w / total_rate(T_MC)
assert abs(kept_mc - KEPT) < 0.004           # over five standard errors
assert abs(share_mc - share_350) < 0.004

# --- local energy and curvature against finite differences ---
h = 0.01


def log_rate(b):
    return np.log(w + NU * np.exp(-DEPTH * b))


for T in (300.0, 330.0, 350.0, 375.0, 400.0):
    b = beta_of(T)
    p = w / total_rate(T)
    slope = (log_rate(b + h) - log_rate(b - h)) / (2 * h)
    curve = (log_rate(b + h) - 2 * log_rate(b) + log_rate(b - h)) / h**2
    assert abs(-slope - (1 - p) * DEPTH) < 1e-4
    assert abs(curve - p * (1 - p) * DEPTH**2) < 1e-4

# --- many channels: variance identity and direction of the fit error ---
for _ in range(300):
    energies = rng.uniform(0.0, 1.8, 5)
    log_nu = rng.uniform(-20.0, 30.0, 5)

    def log_sum(b):
        return np.logaddexp.reduce(log_nu - energies * b)

    b0 = rng.uniform(24.0, 39.0)
    weight = np.exp(log_nu - energies * b0 - log_sum(b0))
    mean = weight @ energies
    variance = weight @ (energies - mean)**2
    slope = (log_sum(b0 + h) - log_sum(b0 - h)) / (2 * h)
    curve = (log_sum(b0 + h) - 2 * log_sum(b0) + log_sum(b0 - h)) / h**2
    assert abs(slope + mean) < 1e-3
    assert abs(curve - variance) < 1e-3
    temps = np.sort(rng.uniform(350.0, 500.0, 5))
    times = np.exp([-log_sum(x) for x in beta_of(temps)])
    log_line = np.polyval(arrhenius_fit(temps, times), beta_of(T_USE))
    assert log_line > -log_sum(beta_of(T_USE)) - 1e-8   # rounding only

# --- worked example ---
T_hot = np.array([400.0, 425.0, 450.0, 475.0])
T_warm = np.array([350.0, 375.0, 400.0])
fit_hot = arrhenius_fit(T_hot, lifetime(T_hot))
fit_warm = arrhenius_fit(T_warm, lifetime(T_warm))
bend_hot = np.max(np.abs(lifetime(T_hot) / extrapolate(fit_hot, T_hot) - 1))
bend_warm = np.max(np.abs(lifetime(T_warm) / extrapolate(fit_warm, T_warm) - 1))
t_true = lifetime(T_USE)
t_hot = extrapolate(fit_hot, T_USE)
t_warm = extrapolate(fit_warm, T_USE)
assert t_hot > t_warm > t_true
assert fit_warm[0] < fit_hot[0] < DEPTH
simple_factor = 1 + w / thermal_rate(T_USE)
assert abs(t_hot / t_true / simple_factor - 1) < 0.03  # hot bakes not purely thermal
T_cross = brentq(lambda T: np.log(thermal_rate(T) / w), 200.0, 600.0)
assert abs(T_cross - DEPTH / (KB * np.log(NU / w))) < 1e-6
loss_true = -np.expm1(-total_rate(T_USE) * YEAR)
loss_line = -np.expm1(-LOG_LOSS * YEAR / t_hot)

# --- thermal emission alone with a T^2 prefactor ---


def squared_time(T):
    return LOG_LOSS / (thermal_rate(T) * (np.asarray(T) / 450.0)**2)


fit_sq = arrhenius_fit(T_hot, squared_time(T_hot))
factor_sq = extrapolate(fit_sq, T_USE) / squared_time(T_USE)
assert 1 < factor_sq < 2

# --- steps in series: mean time from the Markov generator ---
NU_2, E_2 = 10.0, 0.5


def series_mean_time(T):
    r1 = float(thermal_rate(T))
    r2 = NU_2 * np.exp(-E_2 * float(beta_of(T)))
    generator = np.array([[-r1, r1], [0.0, -r2]])
    return np.linalg.solve(-generator, np.ones(2))[0]


series_hot = np.array([series_mean_time(T) for T in T_hot])
fit_series = arrhenius_fit(T_hot, series_hot)
series_true = series_mean_time(T_USE)
series_line = extrapolate(fit_series, T_USE)
assert series_line < series_true

# --- spread of oxide thickness, equal weights ---
spread = np.array([4.8, 4.9, 5.0, 5.1, 5.2])
w_spread = tunnel_rate(spread)


def spread_lifetime(thermal):
    def excess(log_t):
        return np.mean(np.exp(-(w_spread + thermal) * np.exp(log_t))) - KEPT
    return np.exp(brentq(excess, -5.0, 50.0, xtol=1e-12))


spread_hot = np.array([spread_lifetime(thermal_rate(T)) for T in T_hot])
fit_spread = arrhenius_fit(T_hot, spread_hot)
spread_line = extrapolate(fit_spread, T_USE)
spread_true = spread_lifetime(thermal_rate(T_USE))
spread_ceiling = spread_lifetime(0.0)
assert spread_true <= spread_ceiling * (1 + 1e-9)
assert spread_line > spread_ceiling

# --- output ---
print(f"Trap depth {DEPTH} eV, oxide barrier {OXIDE_BARRIER} eV")
print(f"Kinetic energy in silicon {KINETIC} eV, mass {MASS} m_e")
print(f"Oxide thickness {THICKNESS} nm, attempt frequency {NU:.1e} 1/s")
print(f"Decay constant nitride {kappa_n:.3f} 1/nm, oxide {kappa_o:.3f} 1/nm")
print(f"Wave number in silicon {k_si:.3f} 1/nm")
print(f"Tunnelling exponent 2*kappa_o*d = {2 * kappa_o * THICKNESS:.2f}")
print(f"Tunnelling rate, formula   {w:.4e} 1/s")
print(f"Tunnelling rate, resonance {w_resonance:.4e} 1/s")
print(f"Crossover temperature {T_cross:.1f} K")
print("T (K) | thermal rate (1/s) | tunnel share | local E (eV) | lifetime (s)")
for T in (300.0, 325.0, 350.0, 375.0, 400.0, 425.0, 450.0, 475.0):
    p = w / total_rate(T)
    print(f"{T:.0f} | {thermal_rate(T):.3e} | {p:.3e} | "
          f"{(1 - p) * DEPTH:.4f} | {lifetime(T):.3e}")
print(f"Random exits at 350 K: kept {kept_mc:.4f}, tunnel share {share_mc:.4f}")
print(f"Hot fit 400-475 K: energy {fit_hot[0]:.4f} eV")
print(f"Hot fit: largest deviation from line {100 * bend_hot:.3f} %")
print(f"Warm fit 350-400 K: energy {fit_warm[0]:.4f} eV")
print(f"Warm fit: largest deviation from line {100 * bend_warm:.2f} %")
print(f"Lifetime at 300 K, two channels: {t_true / YEAR:.3f} years")
print(f"Lifetime at 300 K, hot line: {t_hot / YEAR:.4g} years")
print(f"Lifetime at 300 K, warm line: {t_warm / YEAR:.4g} years")
print(f"Overestimate: hot line {t_hot / t_true:.4g}, warm {t_warm / t_true:.4g}")
print(f"Estimate 1 + w/r_th at 300 K: {simple_factor:.4g}")
print(f"One-year loss at 300 K: true {100 * loss_true:.3f} %")
print(f"One-year loss at 300 K: hot line {100 * loss_line:.2e} %")
print(f"T^2 prefactor, thermal only: fitted energy {fit_sq[0]:.4f} eV")
print(f"T^2 prefactor, thermal only: overestimate factor {factor_sq:.3f}")
print(f"Series second step: frequency {NU_2} 1/s, energy {E_2} eV")
print(f"Series: fitted energy {fit_series[0]:.4f} eV")
print(f"Series mean time at 300 K: true {series_true:.3e} s")
print(f"Series mean time at 300 K: hot line {series_line:.3e} s")
print(f"Thickness spread {spread[0]} to {spread[-1]} nm, {len(spread)} equal parts")
print(f"Spread lifetime at 300 K: true {spread_true / YEAR:.3f} years")
print(f"Spread lifetime, tunnelling only: {spread_ceiling / YEAR:.3f} years")
print(f"Spread lifetime at 300 K: hot line {spread_line / YEAR:.4g} years")
print("PASS")
```

Running it gives:

```
Trap depth 1.5 eV, oxide barrier 2.5 eV
Kinetic energy in silicon 0.5 eV, mass 0.5 m_e
Oxide thickness 5.0 nm, attempt frequency 1.0e+13 1/s
Decay constant nitride 4.437 1/nm, oxide 5.728 1/nm
Wave number in silicon 2.562 1/nm
Tunnelling exponent 2*kappa_o*d = 57.28
Tunnelling rate, formula   1.3157e-09 1/s
Tunnelling rate, resonance 1.3157e-09 1/s
Crossover temperature 345.5 K
T (K) | thermal rate (1/s) | tunnel share | local E (eV) | lifetime (s)
300 | 6.326e-13 | 9.995e-01 | 0.0007 | 1.695e+08
325 | 5.489e-11 | 9.600e-01 | 0.0601 | 1.628e+08
350 | 2.517e-09 | 3.432e-01 | 0.9851 | 5.821e+07
375 | 6.932e-08 | 1.863e-02 | 1.4721 | 3.159e+06
400 | 1.261e-06 | 1.042e-03 | 1.4984 | 1.767e+05
425 | 1.631e-05 | 8.064e-05 | 1.4999 | 1.368e+04
450 | 1.588e-04 | 8.287e-06 | 1.5000 | 1.406e+03
475 | 1.216e-03 | 1.082e-06 | 1.5000 | 1.835e+02
Random exits at 350 K: kept 0.8008, tunnel share 0.3428
Hot fit 400-475 K: energy 1.4998 eV
Hot fit: largest deviation from line 0.035 %
Warm fit 350-400 K: energy 1.3969 eV
Warm fit: largest deviation from line 12.58 %
Lifetime at 300 K, two channels: 5.372 years
Lifetime at 300 K, hot line: 1.115e+04 years
Lifetime at 300 K, warm line: 4389 years
Overestimate: hot line 2075, warm 817
Estimate 1 + w/r_th at 300 K: 2081
One-year loss at 300 K: true 4.069 %
One-year loss at 300 K: hot line 2.00e-03 %
T^2 prefactor, thermal only: fitted energy 1.5750 eV
T^2 prefactor, thermal only: overestimate factor 1.165
Series second step: frequency 10.0 1/s, energy 0.5 eV
Series: fitted energy 0.8399 eV
Series mean time at 300 K: true 1.581e+12 s
Series mean time at 300 K: hot line 2.702e+09 s
Thickness spread 4.8 to 5.2 nm, 5 equal parts
Spread lifetime at 300 K: true 2.296 years
Spread lifetime, tunnelling only: 2.297 years
Spread lifetime at 300 K: hot line 1.109e+04 years
PASS
```
